# Quantum Capacitance of a Two-Valley Silicon Channel as an Oxide Thickness

## Problem

A metal gate faces a thin (001) silicon channel through an insulator. The channel electrons occupy one subband made of two equivalent valleys, each with in-plane effective mass $0.19\,m_0$, where $m_0$ is the free-electron mass.

(a) Adding electrons raises the Fermi level within the subband. What thickness of SiO$_2$, with relative permittivity $\kappa_{ox}=3.9$, would cost the same extra gate voltage?

(b) How does this thickness combine with those of the insulator and of the confined charge? Evaluate the sum for a 3 nm film with $10^{13}$ electrons per cm$^2$ and an insulator of 0.8 nm equivalent thickness.

(c) How do temperature and higher subbands change the answer to (a)?

**Model.** The bands are parabolic, the film has hard walls, and the electrons interact through the Hartree (mean electrostatic) potential. The electric field vanishes at the back of the film, so every electron in the channel is matched by a positive charge on the gate. Exchange and correlation, penetration of the wave function into the insulator, and depletion of the gate are left out. All capacitances are per unit area, and $e>0$.

## Solution

### The voltage balance

Let $n$ be the sheet density of electrons. A voltage $V_G$ on the gate, relative to the contact of the channel, lowers the gate Fermi level by $eV_G$ relative to that of the channel:

$$eV_G=E_{F,\text{channel}}-E_{F,\text{gate}} .$$

Go from the gate to the channel Fermi level in three steps.

1. The field in the insulator is $en/(\kappa_{ox}\varepsilon_0)$ and points from the gate to the channel. An electron's potential energy therefore rises by $e^2nt_{ox}/(\kappa_{ox}\varepsilon_0)$ across the equivalent thickness $t_{ox}$.
2. The lowest confined level lies at $E_0(n)$ above the silicon band edge at the interface.
3. The Fermi level lies at $\mu(n)$ above $E_0$.

The work function and the band offset add a constant, so

$$eV_G=\text{const}+\frac{e^2 t_{ox}}{\kappa_{ox}\varepsilon_0}\,n+E_0(n)+\mu(n).$$

The gate capacitance is $C=e\,dn/dV_G$. Differentiating with respect to $n$ and dividing by $e^2$ gives

$$\frac1C=\frac{1}{e}\frac{dV_G}{dn}=\frac{t_{ox}}{\kappa_{ox}\varepsilon_0}+\frac{1}{e^2}\frac{dE_0}{dn}+\frac{1}{e^2}\frac{d\mu}{dn}.$$

The last term defines the quantum capacitance, $C_q=e^2\,dn/d\mu$. Multiplying by $\kappa_{ox}\varepsilon_0$ turns each term into a thickness of SiO$_2$:

$$t_{total}=t_{ox}+t_{conf}+t_q,\qquad t_{conf}=\frac{\kappa_{ox}\varepsilon_0}{e^2}\frac{dE_0}{dn},\qquad t_q=\frac{\kappa_{ox}\varepsilon_0}{C_q}.$$

Question (a) asks for $t_q$. The silicon permittivity does not enter it, because it measures the cost of filling the band and not a distance between charges. The permittivity of SiO$_2$ enters through the choice of SiO$_2$ as the reference material.

### (a) Counting the states

In a periodic square of area $A$, each in-plane wave vector occupies an area $(2\pi)^2/A$ in $k$ space. With two spins and $g_v$ valleys, filling circles of radius $k_F$ gives

$$n=2g_v\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{g_vk_F^2}{2\pi}.$$

At zero temperature $\mu=\hbar^2k_F^2/(2m)$, so $k_F^2=2m\mu/\hbar^2$ and

$$n=D\mu,\qquad D=\frac{g_vm}{\pi\hbar^2}.$$

The density of states $D$ does not depend on energy. Hence $dn/d\mu=D$ and $C_q=e^2D$, whatever the density, as long as one subband is filled and the temperature is negligible.

Write $m=m_rm_0$ and insert $D$:

$$t_q=\frac{\kappa_{ox}\varepsilon_0}{e^2}\,\frac{\pi\hbar^2}{g_vm_rm_0}.$$

The Bohr radius is $a_B=4\pi\varepsilon_0\hbar^2/(m_0e^2)$, so $\pi\varepsilon_0\hbar^2/(m_0e^2)=a_B/4$, and

$$t_q=\frac{\kappa_{ox}\,a_B}{4g_vm_r}.$$

For $g_v=2$ and $m_r=0.19$,

$$t_q=\frac{3.9\times0.05292\ \text{nm}}{4\times2\times0.19}=\frac{0.2064\ \text{nm}}{1.52}=0.136\ \text{nm}.$$

The two degenerate valleys contribute about 0.14 nm (1.4 Å) of equivalent thickness. The corresponding density of states is $1.587\times10^{14}$ eV$^{-1}$cm$^{-2}$, and the quantum capacitance is 25.4 µF/cm$^2$. An explicit count of plane waves in a large periodic box gives the same density of states to within the 0.5 percent tolerance of the test.

The product $g_vm_r$ controls the result. A single valley with a round mass of 0.05 has a product 7.6 times smaller than $2\times0.19$, and its $t_q$ is 1.03 nm. A light mass means few states per unit energy, so each added electron raises the Fermi level further. At a given density the filling energy $n/D$ grows by the same factor of 7.6, so the band must stay parabolic over a wider range of energy. At $10^{13}$ cm$^{-2}$ the filling energy would be 0.48 eV, where the conduction band of a real semiconductor with so light a mass is far from parabolic. The value of 1.03 nm is then too large. It requires a low density, a temperature at which $kT$ is still small compared with the filling energy, and a film wide enough that the confinement energy stays within the parabolic range. Whether one subband still suffices depends also on the spacing of the confined levels, which is set by the potential and the mass along the normal.

### (b) The confined charge

**Which valleys are filled.** Silicon has six conduction valleys, with masses 0.19, 0.19 and 0.916 along their principal axes. In a (001) film, two valleys have the heavy mass along the normal $z$ and the light mass in the plane. The other four have the light mass along $z$. For any given wave function, a heavier mass along $z$ means less kinetic energy. By the variational principle, the ground level in the same potential is then lower. The first two valleys therefore hold the lowest subband. This is why the in-plane mass in $t_q$ is 0.19, while the mass that fixes $E_0$ is 0.916.

**The potential.** Let $\rho(z)=|\psi(z)|^2$ be the normalized probability density across a film of width $W$, and let $P(z)=\int_z^W\rho(z')\,dz'$ be the fraction of the charge beyond $z$. Since the field vanishes at the back, Gauss's law gives a field $enP(z)/\varepsilon_s$ in the silicon, where $\varepsilon_s=\kappa_s\varepsilon_0$ and $\kappa_s=11.7$. The potential energy, measured from the interface, is

$$V(z)=\frac{e^2n}{\varepsilon_s}\int_0^zP(s)\,ds=\frac{e^2n}{\varepsilon_s}\int_0^W\rho(z')\min(z,z')\,dz'.$$

The second form follows because charge at $z'$ counts in $P(s)$ for $s<z'$, and thus contributes over a length $\min(z,z')$. The level $E_0$ is the lowest eigenvalue of the Schrödinger equation with this $V$, which itself depends on $\psi$.

**An energy check of the series law.** Let $K$ be the confinement kinetic energy per electron. The field energy in the silicon is $\frac{\varepsilon_s}{2}\int(enP/\varepsilon_s)^2dz=n^2B$, with

$$B=\frac{e^2}{2\varepsilon_s}\int_0^W\!\!\int_0^W\rho(z)\rho(z')\min(z,z')\,dz\,dz'.$$

At zero temperature, the in-plane kinetic energy is $\int_0^\mu D\epsilon\,d\epsilon=D\mu^2/2=n^2/(2D)$. The total energy per area is then

$$U(n)=\frac{e^2t_{ox}}{2\kappa_{ox}\varepsilon_0}n^2+nK+n^2B+\frac{n^2}{2D}.$$

The self-consistent $\psi$ minimizes $nK+n^2B$, so to first order a change of $\psi$ does not alter $U$. We may differentiate at fixed $\psi$:

$$\frac{dU}{dn}=\frac{e^2t_{ox}}{\kappa_{ox}\varepsilon_0}n+(K+2nB)+\frac nD.$$

The bracket is $E_0$, because the mean of $V$ in the state $\psi$ is $2nB$. Thus $dU/dn$ equals $eV_G$ up to a constant, and

$$t_{total}=\frac{\kappa_{ox}\varepsilon_0}{e^2}\frac{d^2U}{dn^2}.$$

This route gets the total thickness from energies, without differentiating the eigenvalue.

**A bound on the confinement term.** Define $u(n)=\min_\psi(K+nB)$. For each fixed $\psi$ the bracket is a straight line in $n$, and the minimum over a family of straight lines is concave, so $u''\le0$. Stationarity gives $u'=B$. Since $E_0=d(nu)/dn=u+nu'$,

$$\frac{dE_0}{dn}=2u'+nu''\le2B\le\frac{e^2\bar z}{\varepsilon_s},$$

where $\bar z$ is the mean distance of the electrons from the interface. The last step uses $\min(z,z')\le z$. Multiplication by $\kappa_{ox}\varepsilon_0/e^2$ yields

$$t_{conf}\le\frac{\kappa_{ox}}{\kappa_s}\,\bar z .$$

The charge sits away from the interface, which costs voltage. The wave function also adapts as the field grows, and this can only lower the cost relative to a charge of frozen shape.

**Numbers.** For the 3 nm film at $n=10^{13}$ cm$^{-2}$, the self-consistent solution gives $dE_0/dn=1.296$ eV nm$^2$. Since $\kappa_{ox}\varepsilon_0/e^2=t_qD$ and $D=1.587$ eV$^{-1}$nm$^{-2}$,

$$t_{conf}=t_qD\frac{dE_0}{dn}=0.1358\times1.587\times1.296\ \text{nm}=0.279\ \text{nm}.$$

The mean distance is $\bar z=1.236$ nm, so the bound is $(3.9/11.7)\times1.236=0.412$ nm, and the computed value respects it. The total is

$$t_{total}=0.800+0.279+0.136=1.215\ \text{nm}.$$

The second difference of the total energy also gives 1.215 nm. The insulator alone would have a capacitance of 4.32 µF/cm$^2$. The gate capacitance is smaller by the ratio of thicknesses:

$$C=4.316\times\frac{0.800}{1.215}=2.84\ \mu\text{F/cm}^2 .$$

Band filling accounts for 11 percent of the total thickness, and confinement for about twice as much. The value 0.14 nm is therefore not the whole correction due to the channel, which is $0.279+0.136=0.415$ nm in this model. Making the insulator thinner leaves this channel part in place at fixed $n$, so its share of the total grows.

**Is one subband enough?** At zero temperature the Fermi level lies

$$\mu=\frac nD=\frac{10^{13}}{1.587\times10^{14}}\ \text{eV}=63\ \text{meV}$$

above $E_0$. The next level of the same two valleys is 133 meV above $E_0$, and the lowest level of the other four is 181 meV above it. Both are empty, so the assumption is consistent.

It can fail in a thicker film, depending on the density. In a 15 nm film at the same density, a calculation that assumes one filled subband puts the next level 28 meV above $E_0$, well below the Fermi level at 63 meV. Electrons would enter that level, which contradicts the assumption. The estimate of 0.14 nm then no longer describes the channel, and several subbands must be solved together.

### (c) Temperature and higher subbands

**One subband.** At temperature $T$, with energy $\epsilon$ measured from $E_0$,

$$n=\int_0^\infty\frac{D\,d\epsilon}{1+e^{(\epsilon-\mu)/kT}}=DkT\ln\!\left(1+e^{\mu/kT}\right).$$

Differentiation gives

$$\frac{dn}{d\mu}=D\,\frac{e^{\mu/kT}}{1+e^{\mu/kT}}=D\left(1-\frac1{1+e^{\mu/kT}}\right).$$

From the expression for $n$, $1+e^{\mu/kT}=e^{n/(DkT)}$. Hence

$$C_q=e^2D\left(1-e^{-x}\right),\qquad t_q(T)=\frac{t_q(0)}{1-e^{-x}},\qquad x=\frac{n}{DkT}.$$

The series law keeps its form at finite temperature. With one subband, $\psi$ and $E_0$ depend on $n$ alone, and $T$ enters through $\mu$.

The parameter $x$ decides whether the gas is degenerate. This is a second sense of the word, distinct from the equal energy of the two valleys. For $x\gg1$ the correction is exponentially small. For $x\ll1$, the expansion $1/(1-e^{-x})\approx1/x+1/2$ gives

$$t_q(T)\approx t_q(0)\left(\frac{DkT}{n}+\frac12\right).$$

The leading term, $\kappa_{ox}\varepsilon_0kT/(e^2n)$, contains neither the mass nor the number of valleys. In a dilute gas $n\propto e^{\mu/kT}$, so $dn/d\mu=n/kT$ whatever the density of states.

At 300 K, $DkT=4.10\times10^{12}$ cm$^{-2}$. For $n=10^{13}$ cm$^{-2}$, $x=2.44$ and the factor $1-e^{-x}$ is 0.913, so

$$t_q=\frac{0.1358}{0.9126}\ \text{nm}=0.149\ \text{nm}.$$

This is 10 percent above the zero-temperature value. For $n=10^{12}$ cm$^{-2}$, the factor falls to 0.216 and $t_q$ rises to 0.628 nm. The dilute formula gives $0.1358\times(4.104+0.5)=0.625$ nm, close to the full result. At room temperature, the figure of 0.14 nm thus belongs to strong inversion and fails at low density.

**Higher subbands.** At 300 K a few electrons reach the higher levels. To estimate their effect on band filling, hold the level positions at their zero-temperature values $E_i$. Each subband $i$ has a constant density of states $D_i$, so

$$C_q=e^2\sum_iD_if_i,\qquad f_i=\frac{1}{1+e^{(E_i-E_0-\mu)/kT}} .$$

For an elliptical valley with in-plane masses $m_x$ and $m_y$, the constant-energy ellipse has the area of a circle with mass $\sqrt{m_xm_y}$. The other four valleys therefore have $D_i=4\sqrt{0.19\times0.916}\,m_0/(\pi\hbar^2)=6.97\times10^{14}$ eV$^{-1}$cm$^{-2}$, more than four times the value for the lowest subband.

With three levels from each set of valleys and $n=10^{13}$ cm$^{-2}$, the Fermi level is 58 meV above $E_0$ and $t_q=0.137$ nm. This is close to the zero-temperature value because two changes nearly cancel:

- The lowest subband contributes $f_0=1/(1+e^{-58.0/25.85})=0.904$ in units of $D$.
- The higher subbands hold the remaining 3.7 percent of the electrons, or $3.7\times10^{11}$ cm$^{-2}$. They are nearly dilute, so they contribute about $n_{high}/kT=3.7\times10^{11}/0.02585=1.4\times10^{13}$ eV$^{-1}$cm$^{-2}$, which is $0.09D$.

The sum is about $0.99D$. The near-cancellation belongs to this film and density and is not a general rule. The estimate also covers band filling alone. When several subbands are occupied, their levels shift by different amounts as $n$ changes, and the clean division into $t_{conf}$ and $t_q$ is lost.

### Table of cases

| Case | $n$ (cm$^{-2}$) | $t_q$ (nm) |
|---|---|---|
| Two valleys, mass 0.19, $T=0$ | any, one subband | 0.136 |
| Same, 300 K | $10^{13}$ | 0.149 |
| Same, 300 K, six fixed levels | $10^{13}$ | 0.137 |
| Same, 300 K, one subband | $10^{12}$ | 0.628 |
| One valley, mass 0.05, $T=0$ | any, one parabolic subband | 1.03 |

At $10^{13}$ cm$^{-2}$ in the thin film, the three silicon estimates lie between 0.136 and 0.149 nm, so "about 0.14 nm" is a fair statement within this model. For a real channel even the second digit is uncertain, because exchange and correlation add density-dependent terms to the Fermi level. In an ideal sheet of zero thickness surrounded by silicon on both sides, exchange alone adds $-e^2k_F/(2\pi^2\varepsilon_s)$ with $k_F=\sqrt{\pi n}$. At $10^{13}$ cm$^{-2}$ this changes $d\mu/dn$ by $-0.22$ eV nm$^2$, about a third of $1/D=0.63$ eV nm$^2$. A sheet lying at the interface with SiO$_2$ would be screened less and the change would be larger. The finite thickness of the film works the other way: for the 3 nm wave function above, the change is about $-0.15$ eV nm$^2$, between a fifth and a quarter of $1/D$. Nonparabolicity also makes $D$ depend on energy.

## Computed results

```
INPUTS
in-plane mass, long-axis mass: 0.19, 0.916 m0
relative permittivity, SiO2 and Si: 3.9, 11.7
oxide equivalent thickness: 0.8 nm; film: 3.0 nm
sheet density: 1.0e+13 cm^-2
Bohr radius: 0.05292 nm; kT at 300 K: 25.85 meV
DEGENERATE LIMIT, TWO VALLEYS
density of states, formula: 1.5874e+14 eV^-1 cm^-2
density of states, counted: 1.5875e+14 eV^-1 cm^-2
quantum capacitance: 25.43 uF/cm^2
quantum thickness t_q, formula: 0.1358 nm
quantum thickness t_q, counted states: 0.1358 nm
one valley, mass 0.05: t_q = 1.032 nm
SELF-CONSISTENT 3 nm FILM, ZERO TEMPERATURE
level E0 above interface band edge: 198.5 meV
mean electron distance from oxide: 1.236 nm
filling energy n/D: 63.0 meV
gap to next level, same valleys: 133.4 meV
gap to lowest level, other valleys: 180.8 meV
dE0/dn: 1.2964 eV nm^2
confinement thickness t_conf: 0.2794 nm
total thickness, sum of three: 1.2152 nm
total thickness, from energy: 1.2152 nm
oxide capacitance alone: 4.316 uF/cm^2
gate capacitance: 2.842 uF/cm^2
t_q share of total thickness: 11.2 percent
15 nm FILM, SAME DENSITY, ONE SUBBAND ASSUMED
gap to next level of any valley: 28.2 meV
300 K
D*kT: 4.104e+12 cm^-2
one subband, n = 1.0e+13 cm^-2: mu = 60.6 meV
  C_q/(e^2 D) = 0.9126; t_q = 0.1488 nm
one subband, n = 1.0e+12 cm^-2: mu = -33.3 meV
  C_q/(e^2 D) = 0.2163; t_q = 0.6278 nm
D of four other valleys: 6.9708e+14 eV^-1 cm^-2
six fixed levels, n = 1.0e+13 cm^-2:
  mu = 58.0 meV; t_q = 0.1367 nm
  electrons in lowest subband: 96.3 percent
```
